# Why a free wafer bows without stress and a flattened one does not: verification in Python

```python
"""
Result under test: a free wafer with T = T0 + D*z/h bends to curvature
alpha*D/h with zero stress; held flat, it carries the equal biaxial stress
-E*alpha*D*z/(h*(1-nu)) away from its edge.
Symbols: h thickness, R radius, z height from mid-plane towards the hot face,
D hot-face minus cold-face temperature, alpha expansion coefficient,
E Young modulus, nu Poisson ratio. Positive stress is tension.
The tests minimize elastic energy over polynomial displacements.
"""
import itertools
import numpy as np
from scipy import constants

# Rough round values in the regime of a silicon wafer during hot epitaxy
R, h = 0.100, 0.75e-3                 # m
T0, D = 1300.0, 4.0                   # K
alpha, E, nu = 4.5e-6, 120e9, 0.25    # 1/K, Pa, 1
density, k_wafer, k_gas = 2300.0, 25.0, 0.45   # kg/m3, W/(m K), W/(m K)
emissivity, strength = 0.7, 100e6     # 1, Pa
k_power, alpha_slope = 1.2, 1e-9      # k ~ T**(-k_power); 1/K^2
biaxial = E / (1 - nu)

# ---------- three-dimensional energy minimization ----------
exponents = np.array([e for e in itertools.product(range(5), repeat=3)
                      if sum(e) <= 4])
n_mono = len(exponents)
thick = 0.05                          # thickness of test disc of radius 1


def cubic_stiffness(c11, c12, c44):
    C = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    C[:3, :3] += c12
    return C


def monomials(points, scale, powers):
    return np.prod((points / scale)[:, None, :] ** powers[None, :, :], axis=2)


def strain_matrix(points, scale):
    """Engineering strains xx, yy, zz, yz, xz, xy of each basis function."""
    g = np.zeros((len(points), 3, n_mono))
    for axis in range(3):
        lowered = exponents.copy()
        lowered[:, axis] = np.maximum(lowered[:, axis] - 1, 0)
        g[:, axis] = (monomials(points, scale, lowered)
                      * exponents[:, axis] / scale[axis])
    B = np.zeros((len(points), 6, 3, n_mono))
    for axis in range(3):
        B[:, axis, axis] = g[:, axis]
    for row, a, b in ((3, 1, 2), (4, 0, 2), (5, 0, 1)):
        B[:, row, a] = g[:, b]
        B[:, row, b] = g[:, a]
    return B.reshape(len(points), 6, 3 * n_mono)


def relax(C, thermal, curvature=None, stretch=1.0, grading=0.0):
    """Minimize energy; return stress function and mid-plane deflection.

    If curvature is given, the mid-plane is held at -curvature*r^2/2.
    """
    scale = np.array([stretch, 1.0, thick / 2])
    x, wx = np.polynomial.legendre.leggauss(6)
    s, ws = np.polynomial.legendre.leggauss(5)
    pts, wts = [], []
    for xi, wi in zip((x + 1) / 2, wx / 2):
        for angle in 2 * np.pi * np.arange(12) / 12:
            for si, wsi in zip(s, ws):
                pts.append([stretch * xi * np.cos(angle),
                            xi * np.sin(angle), si * thick / 2])
                wts.append(wi * xi * wsi)
    pts, wts = np.array(pts), np.array(wts)
    unit = np.array([1, 1, 1, 0, 0, 0.0])

    def factor(p):
        return 1 + grading * p[:, 2] / thick

    root = np.linalg.cholesky(C / C[0, 0]).T
    weight = np.sqrt(wts * factor(pts))[:, None]
    B = strain_matrix(pts, scale)
    coef = np.zeros(3 * n_mono)
    free = np.ones(3 * n_mono, dtype=bool)
    if curvature is not None:
        for j, e in enumerate(exponents):
            if e[2] == 0:
                free[2 * n_mono + j] = False
                if tuple(e) in ((2, 0, 0), (0, 2, 0)):
                    length = scale[0] if e[0] == 2 else scale[1]
                    coef[2 * n_mono + j] = -curvature * length**2 / 2
    target = thermal(pts)[:, None] * unit - B @ coef
    A = np.einsum('ab,nbc->nac', root, B[:, :, free]) * weight[:, :, None]
    b = (target @ root.T) * weight
    A = A.reshape(-1, free.sum())
    size = np.linalg.norm(A, axis=0)
    size[size == 0] = 1
    coef[free] = np.linalg.lstsq(A / size, b.ravel(), rcond=1e-11)[0] / size

    def stress(p):
        p = np.atleast_2d(np.array(p, dtype=float))
        elastic = strain_matrix(p, scale) @ coef - thermal(p)[:, None] * unit
        return factor(p)[:, None] * (elastic @ C)

    def deflection(px, py):
        p = np.array([[px, py, 0.0]])
        return float((monomials(p, scale, exponents)
                      @ coef[2 * n_mono:])[0])
    return stress, deflection, pts


def linear_strain(p):                 # alpha*D = 1 in these tests
    return p[:, 2] / thick


def quadratic_strain(p):
    return (2 * p[:, 2] / thick) ** 2


# Free wafer: elliptic outline, cubic crystal, stiffness graded in depth
C_cubic = cubic_stiffness(166.0, 64.0, 80.0)   # GPa, rough room-temperature Si
stress, defl, pts = relax(C_cubic, linear_strain, stretch=1.5, grading=0.4)
free_residual = np.abs(stress(pts)).max() / C_cubic[0, 0]
bend_x = -(defl(.5, 0) - 2 * defl(0, 0) + defl(-.5, 0)) / .25
bend_y = -(defl(0, .5) - 2 * defl(0, 0) + defl(0, -.5)) / .25
assert free_residual < 1e-7
assert abs(bend_x * thick - 1) < 1e-7 and abs(bend_y * thick - 1) < 1e-7

# Isotropic wafer held flat or at half its natural curvature.
# Tolerance 3 percent: the degree-4 polynomials cannot resolve the narrow zone
# at the free edge; the resulting error is smaller for a thinner disc.
mu = E / (2 * (1 + nu)) / 1e9
lam = E * nu / ((1 + nu) * (1 - 2 * nu)) / 1e9
C_iso = cubic_stiffness(lam + 2 * mu, lam, mu)
M_test = biaxial / 1e9
held_ratio = {}
for fraction in (0.0, 0.5):
    stress, _, _ = relax(C_iso, linear_strain, curvature=fraction / thick)
    for side in (1, -1):
        found = stress([0, 0, side * thick / 2])[0]
        expected = -side * M_test * (1 - fraction) / 2
        assert np.allclose(found[:2], expected, rtol=0.03)
        assert abs(found[2]) < 0.03 * M_test
    held_ratio[fraction] = stress([0, 0, thick / 2])[0, 0] / M_test
    if fraction == 0:
        s, ws = np.polynomial.legendre.leggauss(5)
        zz = s * thick / 2
        line = stress(np.column_stack([0 * zz, 0 * zz, zz]))[:, 0]
        moment_found = np.sum(ws * thick / 2 * line * zz)
        force_found = np.sum(ws * thick / 2 * line)
        assert abs(moment_found / (-M_test * thick**2 / 12) - 1) < 0.03
        assert abs(force_found) < 0.01 * M_test * thick

# Counterexample: a quadratic thermal strain leaves stress in a free wafer
stress, _, _ = relax(C_iso, quadratic_strain)
quad_surface = stress([0, 0, thick / 2])[0, 0] / M_test
quad_middle = stress([0, 0, 0])[0, 0] / M_test
assert abs(quad_surface + 2 / 3) < 0.05 and abs(quad_middle - 1 / 3) < 0.05


# ---------- in-plane stress of a thin disc of radius 1 ----------
def disc_stress(radial_target, hoop_target):
    """Minimize energy of (u', u/r) minus imposed strains; units of E."""
    x, w = np.polynomial.legendre.leggauss(16)
    r, w = (x + 1) / 2, w / 2
    A2 = np.array([[1, nu], [nu, 1]]) / (1 - nu**2)
    root = np.linalg.cholesky(A2).T
    k = np.array([1, 3, 5, 7])

    def strains(q):
        return np.stack([k * q[:, None]**(k - 1), q[:, None]**(k - 1)], axis=1)

    def target(q):
        return np.stack([radial_target(q), hoop_target(q)], axis=1)
    weight = np.sqrt(w * r)
    A = np.einsum('ab,nbc->nac', root, strains(r)) * weight[:, None, None]
    b = (target(r) @ root.T) * weight[:, None]
    c = np.linalg.lstsq(A.reshape(-1, len(k)), b.ravel(), rcond=None)[0]
    ends = np.array([0.0, 1.0])
    result = (strains(ends) @ c - target(ends)) @ A2
    return result[0, 0], result[1, 1]


centre, edge = disc_stress(lambda r: -r**2 / 2, lambda r: 0 * r)
assert np.allclose([centre, edge], [1 / 16, -1 / 8], atol=1e-9)
centre, edge = disc_stress(lambda r: -r**2, lambda r: -r**2)
assert np.allclose([centre, edge], [-1 / 4, 1 / 2], atol=1e-9)

# ---------- edge droop of a centre-supported disc under its weight ----------
x, w = np.polynomial.legendre.leggauss(40)
r, w = (x + 1) / 2, w / 2
k = np.arange(2, 10)
shape = r[:, None]**k
slope_r = k * r[:, None]**(k - 2)
second = k * (k - 1) * r[:, None]**(k - 2)
wr = (w * r)[:, None]
K = ((second + slope_r).T @ (wr * (second + slope_r))
     - (1 - nu) * (second.T @ (wr * slope_r) + slope_r.T @ (wr * second)))
droop_ritz = np.linalg.solve(K, (wr * shape).sum(axis=0)).sum()
droop_factor = (7 + 3 * nu) / (64 * (1 + nu))
assert abs(droop_ritz / droop_factor - 1) < 0.01   # finite polynomial basis

# ---------- worked example ----------
kappa = alpha * D / h
bow = kappa * R**2 / 2
surface_stress = biaxial * alpha * D / 2
moment = biaxial * h**2 * alpha * D / 12
D_crack = 2 * strength / (biaxial * alpha)
D_radiation = emissivity * constants.Stefan_Boltzmann * T0**4 * h / k_wafer
membrane_centre = E * (kappa * R)**2 / 16
membrane_edge = -E * (kappa * R)**2 / 8
rigidity = E * h**3 / (12 * (1 - nu**2))
weight_area = density * constants.g * h
droop = droop_factor * weight_area * R**4 / rigidity

# Non-linear thermal strain from k(T) and alpha(T) at fixed face temperatures
s = np.linspace(-0.5, 0.5, 2001)
p = 1 - k_power
low, high = (T0 - D / 2)**p, (T0 + D / 2)**p
T = (low + (high - low) * (s + 0.5))**(1 / p)
strain = alpha * (T - T0) + alpha_slope * (T - T0)**2 / 2
residual = strain - np.polyval(np.polyfit(s, strain, 1), s)
profile_stress = biaxial * np.abs(residual).max()

# Gas gap below the raised edge, at fixed heat flux and with the gap held fixed.
# In reality the cooling softens the wafer and widens the gap; with that feedback
# no steady state lies nearby, so these values do not approximate one.
flux = k_wafer * D / h
gap = bow - droop
edge_cooling = flux * gap / k_gas
edge_tension = E * alpha * edge_cooling / 2


def oriented_modulus(normal, tangent):
    """Equal biaxial stress per in-plane strain, from the cubic stiffness."""
    n = np.array(normal) / np.linalg.norm(normal)
    t = np.array(tangent) / np.linalg.norm(tangent)
    S = np.eye(3) - np.outer(n, n)
    e = np.linalg.solve(C_cubic, [S[0, 0], S[1, 1], S[2, 2],
                                  S[1, 2], S[0, 2], S[0, 1]])
    tensor = np.array([[e[0], e[5] / 2, e[4] / 2],
                       [e[5] / 2, e[1], e[3] / 2],
                       [e[4] / 2, e[3] / 2, e[2]]])
    return 1 / (t @ tensor @ t)


M001 = oriented_modulus([0, 0, 1], [1, 0, 0])
M111 = oriented_modulus([1, 1, 1], [1, -1, 0])

print("INPUTS (rough round values)")
print(f"radius {R*1e3:.0f} mm, thickness {h*1e3:.2f} mm")
print(f"mean temperature {T0:.0f} K, face difference D {D:.1f} K")
print(f"alpha {alpha:.2e} 1/K, E {E/1e9:.0f} GPa, nu {nu:.2f}")
print(f"density {density:.0f} kg/m3, wafer conductivity {k_wafer:.0f} W/(m K)")
print(f"gas conductivity {k_gas:.2f} W/(m K), emissivity {emissivity:.1f}")
print(f"assumed brittle strength {strength/1e6:.0f} MPa")
print(f"conductivity falls as T to the power {-k_power:.1f}")
print(f"slope of alpha with temperature {alpha_slope:.1e} 1/K^2")
print("ENERGY-MINIMIZATION TESTS (alpha*D = 1)")
print(f"free wafer: largest stress / C11 = {free_residual:.1e}")
print(f"free wafer: curvature*h in x, y = {bend_x*thick:.6f}, "
      f"{bend_y*thick:.6f}")
print(f"flat: hot-face stress / biaxial modulus = {held_ratio[0.0]:.4f}")
print(f"half curvature: same ratio = {held_ratio[0.5]:.4f}")
print("free, quadratic thermal strain (2z/h)^2, stress / biaxial modulus:")
print(f"  surface {quad_surface:.4f}, mid-plane {quad_middle:.4f}")
print(f"weight droop: minimized / formula = {droop_ritz/droop_factor:.4f}")
print("MAIN RESULTS")
print(f"alpha*D = {alpha*D:.2e}")
print(f"free curvature {kappa:.4f} 1/m, radius of curvature {1/kappa:.1f} m")
print(f"free centre-to-edge bow {bow*1e6:.1f} um, bow/thickness {bow/h:.3f}")
print(f"biaxial modulus {biaxial/1e9:.0f} GPa")
print(f"flat wafer: hot face {-surface_stress/1e6:.2f} MPa, "
      f"cold face {surface_stress/1e6:+.2f} MPa")
print(f"edge moment per length to hold flat {moment:.4f} N")
print(f"D for assumed brittle strength when flat {D_crack:.0f} K")
print("NEGLECTED EFFECTS")
print(f"D from radiation alone, cold surroundings {D_radiation:.2f} K")
print(f"large-bow stretching: centre {membrane_centre/1e3:.1f} kPa, "
      f"edge hoop {membrane_edge/1e3:.1f} kPa")
print(f"weight per area {weight_area:.2f} Pa, rigidity {rigidity:.2f} N m")
print(f"edge droop from weight {droop*1e6:.1f} um")
print(f"non-linear thermal strain: largest stress {profile_stress/1e3:.2f} kPa")
print(f"heat flux through wafer {flux/1e3:.1f} kW/m2")
print(f"edge gap after droop {gap*1e6:.1f} um")
print(f"edge cooling if gap stayed fixed (not a steady state) {edge_cooling:.1f} K")
print(f"edge hoop tension for the same fixed gap {edge_tension/1e6:.1f} MPa")
print(f"cubic Si, rough room-temperature C11, C12, C44: {C_cubic[0,0]:.0f}, "
      f"{C_cubic[0,1]:.0f}, {C_cubic[3,3]:.0f} GPa")
print(f"biaxial modulus (001) {M001:.1f} GPa, (111) {M111:.1f} GPa")
print("checks complete")
```

Printed output:

```
INPUTS (rough round values)
radius 100 mm, thickness 0.75 mm
mean temperature 1300 K, face difference D 4.0 K
alpha 4.50e-06 1/K, E 120 GPa, nu 0.25
density 2300 kg/m3, wafer conductivity 25 W/(m K)
gas conductivity 0.45 W/(m K), emissivity 0.7
assumed brittle strength 100 MPa
conductivity falls as T to the power -1.2
slope of alpha with temperature 1.0e-09 1/K^2
ENERGY-MINIMIZATION TESTS (alpha*D = 1)
free wafer: largest stress / C11 = 2.2e-14
free wafer: curvature*h in x, y = 1.000000, 1.000000
flat: hot-face stress / biaxial modulus = -0.5037
half curvature: same ratio = -0.2519
free, quadratic thermal strain (2z/h)^2, stress / biaxial modulus:
  surface -0.6662, mid-plane 0.3332
weight droop: minimized / formula = 0.9995
MAIN RESULTS
alpha*D = 1.80e-05
free curvature 0.0240 1/m, radius of curvature 41.7 m
free centre-to-edge bow 120.0 um, bow/thickness 0.160
biaxial modulus 160 GPa
flat wafer: hot face -1.44 MPa, cold face +1.44 MPa
edge moment per length to hold flat 0.1350 N
D for assumed brittle strength when flat 278 K
NEGLECTED EFFECTS
D from radiation alone, cold surroundings 3.40 K
large-bow stretching: centre 43.2 kPa, edge hoop -86.4 kPa
weight per area 16.92 Pa, rigidity 4.50 N m
edge droop from weight 36.4 um
non-linear thermal strain: largest stress 1.10 kPa
heat flux through wafer 133.3 kW/m2
edge gap after droop 83.6 um
edge cooling if gap stayed fixed (not a steady state) 24.8 K
edge hoop tension for the same fixed gap 6.7 MPa
cubic Si, rough room-temperature C11, C12, C44: 166, 64, 80 GPa
biaxial modulus (001) 180.7 GPa, (111) 229.8 GPa
checks complete
```
